# Equivalent Oxide Thickness Added by a Depleted Polysilicon Gate: test program

```python
"""
Result under test: a depleted n-type polysilicon gate adds
    delta_t = eps_ox**2 * E_ox / (eps_si * q * N)
to the equivalent oxide thickness (EOT) seen by small-signal capacitance.
E_ox: oxide field; N: active donor density; eps_ox, eps_si: permittivities;
D = eps_ox*E_ox: displacement; W = D/(q*N): depletion width.
Position z runs from the oxide interface into the gate. The potential phi
is in volts, with the Fermi level at zero and conduction edge at -phi (eV).
All internal quantities are SI unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import expit, gamma

q, k_B, hbar, h_planck = const.e, const.k, const.hbar, const.h
m_e = const.m_e
eps_ox = 3.9 * const.epsilon_0
eps_si = 11.7 * const.epsilon_0
N = 1e26
E_ox = 5e8
t_ox = 2e-9
T = 300.0
vt = k_B * T / q
nm = 1e-9

# Silicon conduction valleys at a (100) surface:
# degeneracy, normal mass, in-plane density-of-states mass.
m_long, m_trans = 0.916, 0.19
valleys = [(2, m_long, m_trans),
           (4, m_trans, np.sqrt(m_long * m_trans))]
m_dos = (36 * m_long * m_trans**2) ** (1 / 3)

D = eps_ox * E_ox
W = D / (q * N)
psi_depletion = q * N * W**2 / (2 * eps_si)
delta_t = eps_ox**2 * E_ox / (eps_si * q * N)


def fermi_integral(order, eta):
    """Normalized Fermi-Dirac integral, using x=t**2."""
    t = np.linspace(0.0, 8.0, 201)
    weight = np.full(t.size, t[1] - t[0])
    weight[0] *= 0.5
    weight[-1] *= 0.5
    eta = np.asarray(eta, dtype=float)
    values = 2 * t**(2 * order + 1) * expit(eta[..., None] - t**2)
    return values @ weight / gamma(order + 1)


for order in (0.5, 1.5):
    direct = quad(lambda x: x**order * expit(2.5 - x), 0, 60,
                  epsabs=1e-10, limit=200)[0] / gamma(order + 1)
    assert abs(fermi_integral(order, 2.5) / direct - 1) < 1e-6


def band_density(temperature):
    return 2 * (2 * np.pi * m_dos * m_e * k_B * temperature
                / h_planck**2) ** 1.5


def bulk_eta(temperature):
    nc = band_density(temperature)
    return brentq(lambda x: float(fermi_integral(0.5, x)) - N / nc, -10, 20)


def fermi_first_integral(field, temperature):
    """Return EOT, band bending and surface density from the first integral."""
    thermal = k_B * temperature / q
    nc, eta = band_density(temperature), bulk_eta(temperature)
    displacement = eps_ox * field
    bulk_pressure = float(fermi_integral(1.5, eta))

    def mismatch(u):
        pressure_drop = bulk_pressure - float(fermi_integral(1.5, eta - u))
        return (N * u - nc * pressure_drop
                - displacement**2 / (2 * eps_si * q * thermal))

    u = brentq(mismatch, 1e-7, 100)
    n_surface = nc * float(fermi_integral(0.5, eta - u))
    thickness = (eps_ox / eps_si * displacement
                 / (q * (N - n_surface)))
    return thickness, u * thermal, n_surface


# Finite-volume Poisson solver for the gate.
length = 12e-9
intervals = 480
dz = length / intervals
z = np.linspace(0, length, intervals + 1)
cell = np.full(z.size, dz)
cell[[0, -1]] *= 0.5


def solve_poisson(density, displacement, start):
    phi = start.copy()
    for _ in range(300):
        n, slope = density(phi)
        flux = eps_si * np.diff(phi) / dz
        residual = q * cell * (N - n)
        residual[:-1] += flux
        residual[1:] -= flux
        residual[0] -= displacement
        band = np.zeros((3, z.size))
        band[0, 1:] = eps_si / dz
        band[2, :-1] = eps_si / dz
        band[1] = -2 * eps_si / dz - q * cell * slope
        band[1, [0, -1]] += eps_si / dz
        step = solve_banded((1, 1), band, -residual)
        phi += step
        if np.max(np.abs(step)) < 1e-10:
            return phi
    raise RuntimeError("Poisson iteration did not converge")


change = 0.02
displacements = [D * (1 - change), D, D * (1 + change)]

# Cold Boltzmann gas: approaches full depletion without imposing an edge.
vt_cold = k_B * 30.0 / q


def cold_density(phi):
    n = N * np.exp(phi / vt_cold)
    return n, n / vt_cold


cold = [solve_poisson(cold_density, d, np.zeros(z.size))
        for d in displacements]
gate_voltage = [d * t_ox / eps_ox + p[-1] - p[0]
                for d, p in zip(displacements, cold)]
total_eot_cold = (eps_ox * (gate_voltage[2] - gate_voltage[0])
                  / (displacements[2] - displacements[0]))
psi_cold = cold[1][-1] - cold[1][0]
assert abs((total_eot_cold - t_ox) / delta_t - 1) < 5e-3
# A Boltzmann edge contributes one thermal voltage to the band bending.
assert abs((psi_cold - vt_cold) / psi_depletion - 1) < 5e-3
static_thickness = psi_depletion / E_ox
assert abs((psi_cold - vt_cold) / E_ox / (0.5 * delta_t) - 1) < 5e-3

# Room-temperature Fermi-Dirac gas.
Nc = band_density(T)
eta_bulk = bulk_eta(T)


def fermi_density(phi):
    return (Nc * fermi_integral(0.5, phi / vt),
            Nc / vt * fermi_integral(-0.5, phi / vt))


flat_start = np.full(z.size, eta_bulk * vt)
classical = [solve_poisson(fermi_density, d, flat_start)
             for d in displacements]
eot_grid = (-eps_ox * (classical[2][0] - classical[0][0])
            / (displacements[2] - displacements[0]))
eot_fermi, psi_fermi, n_surface = fermi_first_integral(E_ox, T)
assert abs(eot_grid / eot_fermi - 1) < 3e-3
assert abs((classical[1][-1] - classical[1][0]) / psi_fermi - 1) < 3e-3
assert abs(eot_grid / delta_t - 1) < 0.05

low_field = 1e8
eot_low = fermi_first_integral(low_field, T)[0]
formula_low = eps_ox**2 * low_field / (eps_si * q * N)
assert eot_low > 1.5 * formula_low
T_hot = 398.0
eot_hot = fermi_first_integral(E_ox, T_hot)[0]


# Quantum gas with hard walls and silicon's anisotropic masses.
def subbands(phi):
    result = []
    for degeneracy, mass_z, mass_plane in valleys:
        hopping = hbar**2 / (2 * mass_z * m_e * dz**2 * q)
        energy, vectors = eigh_tridiagonal(
            2 * hopping - phi[1:-1],
            np.full(intervals - 2, -hopping),
            select="v", select_range=(-5.0, 0.6))
        sheet_scale = (degeneracy * mass_plane * m_e * k_B * T
                       / (np.pi * hbar**2))
        result.append((sheet_scale, mass_z, energy, vectors**2 / dz))
    return result


def quantum_density(bands, reference):
    def density(phi):
        n, slope = np.zeros(z.size), np.zeros(z.size)
        shift = (phi - reference)[1:-1]
        for scale, _, energy, probability in bands:
            x = (shift[:, None] - energy) / vt
            n[1:-1] += scale * np.sum(
                probability * np.logaddexp(0, x), axis=1)
            slope[1:-1] += scale / vt * np.sum(
                probability * expit(x), axis=1)
        return n, slope
    return density


def solve_quantum(displacement, start):
    phi = start.copy()
    for _ in range(200):
        bands = subbands(phi)
        updated = solve_poisson(quantum_density(bands, phi),
                                displacement, phi)
        difference = np.max(np.abs(updated - phi))
        phi = updated
        if difference < 1e-8:
            break
    else:
        raise RuntimeError("Schrodinger-Poisson did not converge")
    bands = subbands(phi)
    n = quantum_density(bands, phi)(phi)[0]
    pressure = 0.0
    for scale, mass_z, energy, probability in bands:
        occupation = scale * np.logaddexp(0, -energy / vt)
        wall_slope_squared = probability[0] / dz**2
        pressure += np.sum(occupation * wall_slope_squared
                           * hbar**2 / (2 * mass_z * m_e))
    return phi, n, pressure


quantum = []
guess = classical[0]
for d in displacements:
    solution = solve_quantum(d, guess)
    quantum.append(solution)
    guess = solution[0]

dD = displacements[2] - displacements[0]
eot_quantum = -eps_ox * (quantum[2][0][0] - quantum[0][0][0]) / dD
phi_q, n_q, wall_pressure = quantum[1]
middle = (z > 5e-9) & (z < 7e-9)
phi_middle = np.mean(phi_q[middle])
psi_quantum = phi_middle - phi_q[0]
bulk_pressure = k_B * T * Nc * float(fermi_integral(1.5, eta_bulk))
force_balance = q * N * psi_quantum - bulk_pressure + wall_pressure
eot_from_pressure = eps_ox / eps_si * (
    W - eps_si / (q * N) * (quantum[2][2] - quantum[0][2]) / dD)

assert abs(q * np.sum(cell * (N - n_q)) / D - 1) < 1e-4
assert abs(phi_middle - eta_bulk * vt) < 2e-3
# Finite slab and grid leave small errors in the bulk and wall pressures.
assert abs(force_balance / (D**2 / (2 * eps_si)) - 1) < 0.02
assert abs(eot_from_pressure / eot_quantum - 1) < 0.02
assert eot_quantum > delta_t

# Rough direct tunnelling from the silicon channel through the oxide.
barrier_eV, oxide_mass = 3.1, 0.4


def wkb_exponent(field):
    voltage = field * t_ox
    return (4 * np.sqrt(2 * oxide_mass * m_e * q) / (3 * hbar * field)
            * (barrier_eV**1.5 - (barrier_eV - voltage)**1.5))


wkb_direct = quad(lambda x: 2 / hbar * np.sqrt(
    2 * oxide_mass * m_e * q * (barrier_eV - E_ox * x * nm)) * nm,
    0, t_ox / nm)[0]
assert abs(wkb_exponent(E_ox) / wkb_direct - 1) < 1e-6


def tunnel_current(field):
    """Sheet charge times triangular-well attempt rate times WKB factor."""
    force = q * eps_ox * field / eps_si
    mass = m_long * m_e
    level = 2.338 * (hbar**2 / (2 * mass))**(1 / 3) * force**(2 / 3)
    attempt = force / (2 * np.sqrt(2 * mass * level))
    return eps_ox * field * attempt * np.exp(-wkb_exponent(field))


conductance = ((tunnel_current(1.001 * E_ox)
                - tunnel_current(0.999 * E_ox))
               / (0.002 * E_ox * t_ox))
C_oxide = eps_ox / t_ox
C_total = eps_ox / (t_ox + delta_t)
frequency = 1e6
leakage_ratio = conductance / (2 * np.pi * frequency * C_total)
breakdown_field = 1e9
half_doping_eot = eps_ox**2 * E_ox / (eps_si * q * (0.5 * N))
debye_length = np.sqrt(eps_si * vt / (q * N))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Active donor density", N / 1e6, "cm^-3")
show("Oxide field", E_ox / 1e8, "MV/cm")
show("Relative permittivity of SiO2", eps_ox / const.epsilon_0)
show("Relative permittivity of silicon", eps_si / const.epsilon_0)
show("Oxide thickness", t_ox / nm, "nm")
show("Temperature", T, "K")
show("Displacement", D * 100, "uC/cm2")
show("Field in silicon at interface", D / eps_si / 1e8, "MV/cm")
show("Depletion width", W / nm, "nm")
show("Full-depletion band bending", psi_depletion, "V")
show("Full-depletion added EOT", delta_t / nm, "nm")
show("Full-depletion added EOT", delta_t * 1e10, "angstrom")
show("Static voltage/field thickness", static_thickness / nm, "nm")
show("Cold numerical added EOT", (total_eot_cold - t_ox) / nm, "nm")
show("Oxide capacitance", C_oxide * 100, "uF/cm2")
show("Oxide plus gate capacitance", C_total * 100, "uF/cm2")
show("Capacitance loss", 100 * (1 - C_total / C_oxide), "%", 3)
show("Debye length", debye_length / nm, "nm", 3)
show("Effective density of states", Nc / 1e6, "cm^-3", 3)
show("Bulk Fermi level above band edge", eta_bulk * vt, "eV", 3)
show("Fermi-Dirac band bending", psi_fermi, "V", 3)
show("Surface electron fraction", n_surface / N, "", 3)
show("Fermi-Dirac added EOT, first integral", eot_fermi / nm, "nm")
show("Fermi-Dirac added EOT, Poisson grid", eot_grid / nm, "nm")
show("Higher temperature", T_hot, "K")
show("Fermi-Dirac added EOT at higher temperature", eot_hot / nm, "nm")
show("Quantum hard-wall added EOT", eot_quantum / nm, "nm", 3)
show("Quantum EOT from wall pressure", eot_from_pressure / nm, "nm", 3)
show("Quantum change from full depletion",
     100 * (eot_quantum / delta_t - 1), "%", 3)
show("Quantum band bending", psi_quantum, "V", 3)
show("Half-doping full-depletion EOT", half_doping_eot / nm, "nm")
show("Low test field", low_field / 1e8, "MV/cm")
show("Low-field full-depletion EOT", formula_low / nm, "nm", 3)
show("Low-field Fermi-Dirac EOT", eot_low / nm, "nm", 3)
show("Mean donor spacing N^(-1/3)", N**(-1 / 3) / nm, "nm", 3)
show("Rough tunnelling barrier", barrier_eV, "eV", 2)
show("Rough oxide mass / electron mass", oxide_mass, "", 2)
show("WKB exponent", wkb_exponent(E_ox), "", 3)
show("Rough tunnelling current", tunnel_current(E_ox) / 1e4, "A/cm2", 2)
show("Rough tunnelling conductance", conductance / 1e4, "S/cm2", 2)
show("Measurement frequency", frequency / 1e6, "MHz")
show("Rough conductance / capacitive admittance", leakage_ratio, "", 2)
show("Rough breakdown field", breakdown_field / 1e8, "MV/cm", 2)
show("Oxide field / rough breakdown field", E_ox / breakdown_field, "", 2)
print("checks complete")
```

Printed output:

```
Active donor density: 1e+20 cm^-3
Oxide field: 5 MV/cm
Relative permittivity of SiO2: 3.9
Relative permittivity of silicon: 11.7
Oxide thickness: 2 nm
Temperature: 300 K
Displacement: 1.727 uC/cm2
Field in silicon at interface: 1.667 MV/cm
Depletion width: 1.078 nm
Full-depletion band bending: 0.0898 V
Full-depletion added EOT: 0.3592 nm
Full-depletion added EOT: 3.592 angstrom
Static voltage/field thickness: 0.1796 nm
Cold numerical added EOT: 0.3592 nm
Oxide capacitance: 1.727 uF/cm2
Oxide plus gate capacitance: 1.464 uF/cm2
Capacitance loss: 15.2 %
Debye length: 0.409 nm
Effective density of states: 2.74e+19 cm^-3
Bulk Fermi level above band edge: 0.0653 eV
Fermi-Dirac band bending: 0.131 V
Surface electron fraction: 0.0212
Fermi-Dirac added EOT, first integral: 0.367 nm
Fermi-Dirac added EOT, Poisson grid: 0.367 nm
Higher temperature: 398 K
Fermi-Dirac added EOT at higher temperature: 0.3745 nm
Quantum hard-wall added EOT: 0.503 nm
Quantum EOT from wall pressure: 0.503 nm
Quantum change from full depletion: 40 %
Quantum band bending: 0.0861 V
Half-doping full-depletion EOT: 0.7184 nm
Low test field: 1 MV/cm
Low-field full-depletion EOT: 0.0718 nm
Low-field Fermi-Dirac EOT: 0.215 nm
Mean donor spacing N^(-1/3): 2.15 nm
Rough tunnelling barrier: 3.1 eV
Rough oxide mass / electron mass: 0.4
WKB exponent: 20.9
Rough tunnelling current: 0.078 A/cm2
Rough tunnelling conductance: 0.29 S/cm2
Measurement frequency: 1 MHz
Rough conductance / capacitive admittance: 0.032
Rough breakdown field: 10 MV/cm
Oxide field / rough breakdown field: 0.5
checks complete
```
